\section*{Why the Valence Maximum of Rocksalt GeTe Lies Away from Gamma}

\section{Lattice, orbitals and conventions}

Place a Te atom of rocksalt GeTe at the origin. With cubic lattice constant $a$, the atoms occupy the sites
\begin{equation}
\mathbf R=\frac a2(n_1,n_2,n_3),
\end{equation}
where $n_1+n_2+n_3$ is even for Te and odd for Ge. Each atom has six nearest neighbours of the other kind, at distance $a/2$ along the cubic axes. The wave vectors needed are
\begin{equation}
\Gamma=(0,0,0),\qquad L=\frac{\pi}{a}(1,1,1),\qquad X=\frac{2\pi}{a}(1,0,0).
\end{equation}

The model keeps one $s$ and three $p$ orbitals on each atom, made mutually orthogonal without loss of symmetry. The lattice is static, the electrons are independent, and spin-orbit coupling is left out at first. Ge brings four valence electrons and Te six, so the ten electrons fill five bands. All energies are in eV. Crystal energies are measured from the valence top at $L$, which is therefore zero.

Why is the valence maximum not at $\Gamma$? A short answer is the mixing of Ge $s$ with Te $p$, forbidden at $\Gamma$ and allowed at $L$. That is correct but incomplete: parity also controls the mixing of Ge $p$ with Te $p$, and the direct dispersion of the Te $p$ states matters too.

\section{What parity permits}

Form the Bloch sum of the Ge $s$ orbitals, up to normalization:
\begin{equation}
\Phi_{\mathbf k}(\mathbf r)=\sum_{\mathbf R\in{\rm Ge}}e^{i\mathbf k\cdot\mathbf R}s(\mathbf r-\mathbf R).
\end{equation}
Inversion about the Te atom at the origin replaces $\mathbf r$ by $-\mathbf r$. Since $s$ is even, $s(-\mathbf r-\mathbf R)=s(\mathbf r+\mathbf R)$. Renaming $-\mathbf R$ as $\mathbf R$ gives
\begin{equation}
\Phi_{\mathbf k}(-\mathbf r)=\sum_{\mathbf R\in{\rm Ge}}e^{-i\mathbf k\cdot\mathbf R}s(\mathbf r-\mathbf R).
\end{equation}
The new phase is the old one times $e^{-2i\mathbf k\cdot\mathbf R}$. At $\Gamma$ this factor is $+1$. At $L$ it is
\begin{equation}
e^{-2i\mathbf k\cdot\mathbf R}=e^{-i\pi(n_1+n_2+n_3)}=-1
\end{equation}
on every Ge site, because the sum of the integers is odd there. The Ge $s$ sum is thus even at $\Gamma$ and odd at $L$.

For Ge $p$ orbitals the orbital itself supplies one more minus sign, so their sums are odd at $\Gamma$ and even at $L$. On Te sites the integer sum is even and the extra factor is $+1$ at both points: Te $s$ is even and Te $p$ is odd.

The Hamiltonian commutes with inversion at these two wave vectors and connects only states of equal parity. Hence Te $p$ can mix with Ge $p$ but not with Ge $s$ at $\Gamma$, while at $L$ it can mix with Ge $s$ but not with Ge $p$. The $s$ and $p$ orbitals of Ge exchange roles. This holds for couplings of any range.

\section{How strong the couplings are}

Parity says where a coupling may exist, not how large it is. Take nearest neighbours only. Let $V$ be the matrix element between Te $p_x$ and the Ge $s$ orbital at $+a/2$ on the $x$ axis. The other lobe of $p_x$ has the opposite sign, so the neighbour at $-a/2$ gives $-V$. The four neighbours on the $y$ and $z$ axes lie in the nodal plane of $p_x$ and give nothing. Therefore
\begin{equation}
H_{sx}(\mathbf k)=V\left(e^{ik_xa/2}-e^{-ik_xa/2}\right)=2iV\sin\frac{k_xa}{2},
\end{equation}
and similarly for $y$ and $z$. The three elements form a vector. Ge $s$ couples to the $p$ combination along that vector, with strength equal to its length:
\begin{equation}
|H_{sp}(\mathbf k)|=2|V|\left[\sin^2\frac{k_xa}{2}+\sin^2\frac{k_ya}{2}+\sin^2\frac{k_za}{2}\right]^{1/2}.
\label{sp}
\end{equation}
It vanishes at $\Gamma$. At $L$ each sine is one, the largest value it can have, and the strength reaches $2\sqrt3|V|$. In this nearest-neighbour model $L$ is thus the place where the push from Ge $s$ has the largest coupling behind it.

For two $p_x$ orbitals, let $V_\sigma$ be the element for neighbours along $x$ and $V_\pi$ that for neighbours along $y$ or $z$. Both neighbours on an axis now contribute with the same sign:
\begin{equation}
H_{xx}(\mathbf k)=2V_\sigma\cos\frac{k_xa}{2}+2V_\pi\left(\cos\frac{k_ya}{2}+\cos\frac{k_za}{2}\right).
\end{equation}
This is $2V_\sigma+4V_\pi$ at $\Gamma$ and zero at $L$, as parity requires.

The point $X$ shows that leaving $\Gamma$ is not enough. There $e^{-2i\mathbf k\cdot\mathbf R}=e^{-2\pi i n_1}=1$, so the parities are those of $\Gamma$ and Ge $s$ again cannot mix with Te $p$. Equation (\ref{sp}) agrees, since $\sin\pi=0$.

\section{The two band tops}

At $L$ the $p$ combination that meets Ge $s$ is the one along $(111)$. The other two Te $p$ states form a doublet under rotation about the $(111)$ axis and cannot mix with the rotationally symmetric Ge $s$ sum. Te $s$ and Ge $p$ have the wrong parity. What remains is a two-level problem with Ge level $E_s$, Te level $E_p$ and coupling $H_{sp}$:
\begin{equation}
(E_s-E)(E_p-E)-|H_{sp}|^2=0.
\end{equation}
Expanding gives $E^2-(E_s+E_p)E+E_sE_p-|H_{sp}|^2=0$. Because $(E_s+E_p)^2-4E_sE_p=(E_p-E_s)^2$, the upper root is
\begin{equation}
E_L=\frac{E_s+E_p}{2}+\sqrt{\left(\frac{E_p-E_s}{2}\right)^2+|H_{sp}|^2}.
\label{EL}
\end{equation}
Put $\Delta=E_p-E_s$ and subtract $E_p$. The push up is
\begin{equation}
U=E_L-E_p=-\frac{\Delta}{2}+\sqrt{\frac{\Delta^2}{4}+|H_{sp}|^2}>0.
\label{U}
\end{equation}
For $\Delta>0$ and weak coupling, $|H_{sp}|\ll\Delta$, it tends to $|H_{sp}|^2/\Delta$. For strong coupling it tends to $|H_{sp}|-\Delta/2$.

Two conditions are needed for this coupling to raise a valence top made mainly of Te $p$. First, Ge $s$ must lie below Te $p$, so that the upper root is the one with mainly Te $p$ character. Secondly, both roots must be filled. The two $s$ electrons of Ge see to that. If the cation $s$ level were empty and above the anion $p$ level, the same coupling would push the filled anion state down.

At $\Gamma$ cubic symmetry separates $x$, $y$ and $z$. Each Te $p$ state, of energy $E_p'$, meets one Ge $p$ state, of higher energy $E_c$, through $H_{pp}$. The filled state is now the lower root,
\begin{equation}
E_\Gamma=\frac{E_c+E_p'}{2}-\sqrt{\left(\frac{E_c-E_p'}{2}\right)^2+|H_{pp}|^2},
\label{EG}
\end{equation}
which lies below $E_p'$ by a push down $D=E_p'-E_\Gamma>0$.

Substituting $E_L=E_p+U$ and $E_\Gamma=E_p'-D$ gives the balance
\begin{equation}
E_L-E_\Gamma=(E_p-E_p')+U+D.
\label{balance}
\end{equation}
Both effects of parity favour $L$. They decide the order only if together they exceed any deficit in the first term.

\section{The opposing term}

The Te $p$ levels $E_p$ and $E_p'$ differ partly because Te atoms also couple to each other. Making the orbitals orthogonal to those of Ge shifts both levels as well, by electronvolts and by amounts that depend on how it is done; the estimate below leaves this out and is meant to give the sign of the term, not its size. Consider their twelve nearest Te neighbours, at $(a/2)(\pm1,\pm1,0)$ and permutations, with elements $t_\sigma$ and $t_\pi$ for $p$ orbitals along and across the line joining the atoms. For direction cosines $l_i$, the element between $p_i$ and $p_j$ is $l_il_j(t_\sigma-t_\pi)+\delta_{ij}t_\pi$.

At $\Gamma$ all phases are one. For $p_x$, eight neighbours have $l_x^2=1/2$ and four have $l_x=0$, so the shift is
\begin{equation}
8\,\frac{t_\sigma+t_\pi}{2}+4t_\pi=4t_\sigma+8t_\pi .
\end{equation}
At $L$ the neighbours $\pm(a/2)(1,1,0)$ have phase $-1$ and $\pm(a/2)(1,-1,0)$ have phase $+1$. The diagonal terms cancel. In the $xy$ element the first pair gives $2(-1)(1/2)(t_\sigma-t_\pi)$ and the second gives $2(+1)(-1/2)(t_\sigma-t_\pi)$, a total of $-2(t_\sigma-t_\pi)$. The $yz$ and $zx$ elements are equal to it. Acting on $(1,1,1)$, this matrix gives the eigenvalue $-4(t_\sigma-t_\pi)$. Hence
\begin{equation}
E_p-E_p'=-4(t_\sigma-t_\pi)-(4t_\sigma+8t_\pi)=-8t_\sigma-4t_\pi .
\end{equation}
This is negative whenever $t_\sigma>0$ and $t_\pi>-2t_\sigma$. In that regime the Te sublattice by itself places the $(111)$ state at $L$ below the $\Gamma$ states. On a vector perpendicular to $(111)$ the eigenvalue is $+2(t_\sigma-t_\pi)$, so for $t_\sigma>t_\pi$ the doublet at $L$ lies above the $(111)$ state before Ge $s$ acts.

\section{Numbers for GeTe}

The parameters come from a self-consistent plane-wave calculation in the local density approximation (LDA) with GTH pseudopotentials, at $a=0.60$ nm, a rough value for the hot cubic phase. The eight-orbital Hamiltonian was built from the plane-wave states so as to contain the five valence states. It is therefore a way of reading that calculation, not an independent prediction. Three decimals are kept so that the arithmetic can be followed; they do not express the accuracy of the model. The full numerical output follows the text.

In the free pseudo-atoms the Ge $4s$ level is at $-11.94$ eV and Te $5p$ at $-6.11$ eV, so the order needed for a top of mainly Te $p$ character is present. In the crystal at $L$, $E_s=-5.684$, $E_p=-3.256$ and $|H_{sp}|=4.302$ eV. Equation (\ref{EL}) gives
\begin{equation}
E_L=-4.470+\sqrt{1.214^2+4.302^2}=-4.470+4.470=0.000\ {\rm eV}.
\end{equation}
The push up is $U=3.256$ eV. The coupling is strong: the weak-coupling form would give $4.302^2/2.428=7.6$ eV, more than twice the correct value, while the strong-coupling form gives $4.302-1.214=3.09$ eV.

At $\Gamma$, $E_c=2.172$, $E_p'=0.138$ and $|H_{pp}|=2.587$ eV, so
\begin{equation}
E_\Gamma=1.155-\sqrt{1.017^2+2.587^2}=1.155-2.780=-1.625\ {\rm eV},
\end{equation}
and $D=1.763$ eV. Both roots agree with direct plane-wave diagonalization to better than $10^{-12}$ eV. Since the valence states were built in, this agreement tests the selection rules: no orbital left out of the two-level problems contributes.

The balance (\ref{balance}) reads
\begin{equation}
E_L-E_\Gamma=-3.394+3.256+1.763=1.625\ {\rm eV}.
\end{equation}
With these symmetrically orthogonalized orbitals the push by Ge $s$ is the largest favourable term, yet it roughly cancels the opposing Te $p$ term. Without the push down at $\Gamma$, the $\Gamma$ level would stand at $0.138$ eV, slightly above the top at $L$. With these orbitals the large positive total needs both halves of the parity argument. The split itself depends on the choice of orbitals. If the free-atom Ge $s$ orbital is kept as it is and the others are made orthogonal to it, the three terms become about $-0.79$, $0.65$ and $1.76$ eV; if the Te $p$ orbitals are kept instead, they become about $-5.15$, $5.90$ and $0.88$ eV. The total and the signs of the three terms are the same in each case, but which push is larger, and whether one push alone suffices, is not.

\section{Testing the cause}

The cause can be tested by raising one kind of Ge level in the full plane-wave Hamiltonian by $0.50$ eV, with the rest held fixed. Raising Ge $s$ moves the valence top at $L$ up by $0.039$ eV and leaves $\Gamma$ unmoved to the printed $0.0001$ eV. Raising Ge $p$ moves $\Gamma$ up by $0.239$ eV and leaves $L$ unmoved to the same precision.

The sizes need care. The two-level state at $L$ has a Ge $s$ weight of
\begin{equation}
\frac12\left(1-\frac{1.214}{4.470}\right)=0.364,
\end{equation}
which to first order would suggest a shift of $0.18$ eV. The level was raised, however, through the free-atom orbital, which is not orthogonal to Te $p$. The weight $0.364$ belongs to the orthogonalized orbital, so it does not fix the size of this shift. Weights and pushes thus depend on the definition of the orbitals; the vanishing shifts follow from parity.

A second experiment removes the Ge $s$--Te $p$ coupling from the eight-orbital Hamiltonian at 20 points of the irreducible zone. With the coupling present, $L$ is the highest of these points, and the next, $(2\pi/a)(1,1/2,0)$, is $0.418$ eV lower. With it removed, the highest is $(2\pi/a)(1/4,0,0)$ at $-1.199$ eV. The top at $L$, now the Te $p$ doublet, is at $-1.262$ eV, and $\Gamma$ remains at $-1.625$ eV. The maximum on this mesh therefore stays away from $\Gamma$ even without Ge $s$. With these orbitals, the $s$--$p$ coupling lifts the top at $L$ by more than $1$ eV, above all other points of this mesh. The size of the lift depends on the choice of orbitals: if the free-atom Ge $s$ orbital is kept as it is and the others are made orthogonal to it, the lift is only about $0.7$ eV, and without the coupling $L$ stays level, within about $0.02$ eV, with the highest other points of the mesh instead of falling below them.

The mesh is coarse, and it misses a second maximum near $(2\pi/a)(0.35,0.35,0)$. With 10 special $k$ points and a cutoff of $217.7$ eV, this lies only about $0.07$ eV below $L$, and the point $(2\pi/a)(1,1/2,0)$ comes $0.05$ eV closer to $L$ than with 2 points. The lead of $L$ over the second maximum is small enough that spin-orbit coupling or a better functional could change it; the lead over $\Gamma$ is much larger. Close to $L$ the band falls by $0.010$ eV along $(111)$ and by $0.11$ eV across it for a step of $0.03\,(2\pi/a)$, as expected for a local maximum.

The nearest-neighbour law (\ref{sp}) is also approximate. It predicts that the coupling at $(2\pi/a)(1/2,1/2,0)$ is $\sqrt{2/3}=0.816$ of that at $L$; the calculated ratio is $0.884$, or $8\%$ larger than predicted. The parity rules do not depend on this approximation.

\section{From the model to the material}

Raising the cutoff from $217.7$ to $326.5$ eV changes $E_L-E_\Gamma$ by $-0.035$ eV. Going from 2 to 6 special $k$ points, at the lower cutoff, changes it by $-0.034$ eV, and going from 2 to 28 by $-0.025$ eV; a cutoff of $435$ eV adds only $0.003$ eV, so the converged LDA value is close to $1.60$ eV. Expanding the lattice to $0.61$ nm, with the lower cutoff and 2 points held fixed, changes it by $-0.20$ eV. A rough Te $5p$ spin-orbit splitting of $0.9$ eV, applied with full Te $p$ weight, raises $\Gamma$ by $0.30$ eV and $L$ by $0.11$ eV, leaving a difference of about $1.4$ eV. The thermal energy at 700 K is $0.06$ eV. None of these effects, taken singly, reverses the order.

Crystalline GeTe in a memory cell departs from the model in other ways. Near room temperature it is rhombohedral, not cubic; the distortion makes one of the four $L$ points differ from the other three, and its effect on the energies was not calculated. The pseudopotentials keep Ge $3d$ and Te $4d$ in the core, and the LDA gap of $0.44$ eV at $L$, which falls by $0.07$ eV when 10 special $k$ points replace 2, is not a measured gap. The material is also strongly $p$-type. For a rough hole density of $5\times10^{20}$ cm$^{-3}$, parabolic bands fitted to the two drops found near $L$ would put the Fermi level $1.2$ eV below the top, and a smaller step would put it deeper still. This is far below the second maximum, so the parabolic estimate has failed and is not a Fermi energy for GeTe. Counting the states of the computed bands gives roughly $0.2$ eV instead. Even that is deep enough for holes to occupy the second maximum as well as $L$. In the fixed bands used here, emptying states does not move the maximum, but transport at this density cannot be described by the band edge at $L$ alone.

\section*{Table of computed values}
\begin{verbatim}
Lattice constant (rough input): 0.600 nm
Plane-wave cutoff: 326.5 eV
Free pseudo-atom Ge 4s level: -11.94 eV
Free pseudo-atom Ge 4p level: -4.04 eV
Free pseudo-atom Te 5s level: -15.34 eV
Free pseudo-atom Te 5p level: -6.11 eV
Energies below are relative to the valence top at L
Five valence levels at Gamma (eV): [-13.038  -4.882  -1.625  -1.625  -1.625]
Five valence levels at L (eV): [-11.342  -8.94   -1.262  -1.262   0.   ]
Top at L minus top at Gamma: 1.625 eV
LDA gap at L: 0.444 eV
L: Ge s level: -5.684 eV
L: Te p(111) level: -3.256 eV
L: Ge s - Te p coupling: 4.302 eV
L: nearest-neighbour V = coupling/(2 sqrt 3): 1.242 eV
L: Ge s weight in valence top: 0.364
Gamma: Ge p level: 2.172 eV
Gamma: Te p level: 0.138 eV
Gamma: Ge p - Te p coupling: 2.587 eV
Formula minus plane waves, L: 4.9e-14 eV
Formula minus plane waves, Gamma: -2.4e-13 eV
Balance: bare Te p, L minus Gamma: -3.394 eV
Balance: push up by Ge s at L: 3.256 eV
Balance: push down by Ge p at Gamma: 1.763 eV
Ge levels raised in causal test by: 0.50 eV
Ge s raised: top moves at Gamma -0.0000, at L 0.0385 eV
Ge p raised: top moves at Gamma 0.2387, at L 0.0000 eV
s-p coupling at (0.5,0.5,0) / at L: 0.884 (model 0.816)
Points scanned: 20; highest: (0.50, 0.50, 0.50)
  top at (0.50, 0.50, 0.50): 0.000 eV
  top at (1.00, 0.50, 0.00): -0.418 eV
  top at (0.25, 0.00, 0.00): -0.516 eV
  top at (0.25, 0.25, 0.00): -0.534 eV
  top at X (1,0,0): -3.476 eV
s-p coupling off; highest: (0.25, 0.00, 0.00), -1.199 eV
s-p coupling off; top at L: -1.262 eV
s-p coupling off; top at Gamma: -1.625 eV
Step from L: 0.03 (2 pi/a); drop along 111 0.0099, across 0.1105 eV
Shift of L-Gamma, cutoff 217.7 to 326.5 eV: -0.0352 eV
Shift of L-Gamma, 2 to 6 special k points: -0.0337 eV
Shift of L-Gamma, a = 0.60 to 0.61 nm: -0.2016 eV
Te 5p spin-orbit splitting (rough input): 0.90 eV
Spin-orbit rise: Gamma 0.300, L 0.108 eV
L minus Gamma with spin-orbit estimate: 1.433 eV
Thermal energy at 700 K: 0.060 eV
Hole masses at L: along 0.379, across 0.034 m_e
Hole density (rough input): 5.0e+20 cm^-3
Hole filling below L top, parabolic: 1.200 eV
\end{verbatim}
